# Front resistance and transfer length of a metal contact on a sheet: test program

```python
"""
Result under test: the front resistance of a metal contact on a thin sheet is
    R_c * W = sqrt(rho_c * R_sh) * coth(d / L_T),   L_T = sqrt(rho_c / R_sh)
rho_c: specific contact resistivity, R_sh: sheet resistance, d: contact length,
W: contact width, L_T: transfer length.
Internal units: um, ohm, volt, ampere; resistances are multiplied by width.
The formula is compared with a resistor network and a 2D potential calculation.
Some neglected effects are then estimated for one planar silicon contact.
A recessed contact with a conducting sidewall is outside the model.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve


def coth_resistance(rho_c, r_sheet, length):
    """Derived formula, ohm um."""
    transfer = np.sqrt(rho_c / r_sheet)
    return np.sqrt(rho_c * r_sheet) / np.tanh(length / transfer)


def network(rho_c, r_sheet, length, r_metal=0.0, cells=2000):
    """Kirchhoff loop equations for unit input current.

    Metal current leaves at the far edge. Returns the resistance (ohm um),
    the positions of the sheet links and the sheet currents in them.
    """
    dx = length / cells
    shunt = rho_c / dx
    bands = np.zeros((3, cells - 1))
    bands[0, 1:] = -shunt
    bands[1] = (r_sheet + r_metal) * dx + 2 * shunt
    bands[2, :-1] = -shunt
    rhs = np.full(cells - 1, r_metal * dx)
    rhs[0] += shunt
    current = solve_banded((1, 1), bands, rhs)
    resistance = r_sheet * dx / 2 + shunt * (1 - current[0])
    resistance += r_metal * dx * (np.sum(1 - current) + 0.5)
    return resistance, dx * np.arange(1, cells), current


def chain_laplacian(n):
    main = np.full(n, 2.0)
    main[0] = main[-1] = 1.0
    off = -np.ones(n - 1)
    return sparse.diags([off, main, off], [-1, 0, 1])


def field_resistance(rho_c, r_sheet, length, thickness, lead, step):
    """2D finite-volume potential in a film of finite thickness, ohm um."""
    n_lead = round(lead / step)
    nx = n_lead + round(length / step)
    ny = round(thickness / step)
    bulk = r_sheet * thickness
    matrix = (sparse.kron(chain_laplacian(nx), sparse.identity(ny))
              + sparse.kron(sparse.identity(nx), chain_laplacian(ny))) / bulk
    to_metal = np.zeros((nx, ny))
    to_metal[n_lead:, 0] = 1 / (bulk / 2 + rho_c / step)
    source = np.zeros((nx, ny))
    source[0, :] = 1 / ny
    potential = spsolve((matrix + sparse.diags(to_metal.ravel())).tocsc(),
                        source.ravel()).reshape(nx, ny)
    return potential[0].mean() + r_sheet * step / 2 - r_sheet * lead


def nonlinear_resistance(rho_c, r_sheet, length, current, scale, sign):
    """V(0)/I for interface law J = sign*scale/rho_c*(exp(sign*V/scale)-1)."""
    unit = current * coth_resistance(rho_c, r_sheet, length)
    a = sign * unit / scale
    y2 = length**2 * r_sheet / rho_c
    slope = -r_sheet * current * length / unit
    z = np.linspace(0, 1, 41)
    solution = solve_bvp(
        lambda x, u: np.vstack([u[1], y2 * np.expm1(a * u[0]) / a]),
        lambda left, right: np.array([left[1] - slope, right[1]]),
        z, np.vstack([np.ones_like(z), slope * (1 - z)]), tol=1e-8)
    assert solution.success
    return solution.sol(0)[0] * unit / current


# Inputs
rho_cm2 = 1e-8              # ohm cm2
rho_c = rho_cm2 * 1e8       # ohm um2
r_sheet = 100.0             # ohm per square
d = 0.030                   # um
line_current = 1e-3         # A per um of width
thickness = 0.040           # um, rough
doping = 2e20               # active donors per cm3, rough
mass_ratio = 0.19           # light transverse mass of silicon, rough
permittivity = 11.7         # relative, silicon, rough
r_metal = 10.0              # ohm per square, silicide, rough
sheet_slope = 1e-3          # relative rise of R_sh per K, rough
t_room, t_hot = 300.0, 358.0

L_T = np.sqrt(rho_c / r_sheet)
floor = np.sqrt(rho_c * r_sheet)
R = coth_resistance(rho_c, r_sheet, d)
y = d / L_T

# Formula against the network, for resistance and current profile
lengths = [0.010, 0.030, 0.100, 0.200, 0.300, 0.500]
rows = []
for length in lengths:
    net, x, current = network(rho_c, r_sheet, length)
    formula = coth_resistance(rho_c, r_sheet, length)
    assert abs(net / formula - 1) < 1e-5
    profile = np.sinh((length - x) / L_T) / np.sinh(length / L_T)
    assert np.max(np.abs(current - profile)) < 1e-5
    rows.append((length, formula, net))

# Voltage profile: interface current density in the network times rho_c
net_30, x, current = network(rho_c, r_sheet, d)
x_mid = (x[1:] + x[:-1]) / 2
voltage = -rho_c * np.diff(current) / np.diff(x)
voltage_formula = R * np.cosh((d - x_mid) / L_T) / np.cosh(y)
assert np.max(np.abs(voltage / voltage_formula - 1)) < 1e-5

# Transfer length read from the network as the 1/e length of a long contact
long_net, x_long, i_long = network(rho_c, r_sheet, 1.0)
decay_length = np.interp(-np.exp(-1), -i_long, x_long)
entered = 1 - np.interp(L_T, x_long, i_long)
assert abs(decay_length / L_T - 1) < 1e-4
assert abs(long_net / floor - 1) < 1e-5

# Short-contact expansion, and length for 1% above the floor
short = rho_c / d + r_sheet * d / 3
assert abs(short / net_30 - 1) < 1e-3
one_percent = brentq(
    lambda s: network(rho_c, r_sheet, s)[0] / floor - 1.01, 0.1, 0.6)
assert abs(1 / np.tanh(one_percent / L_T) - 1.01) < 1e-4

# Crowding: front-edge over mean interface current density
crowding_net = voltage[0] / rho_c * d
crowding = y / np.tanh(y)
assert abs(crowding_net / crowding - 1) < 1e-3

# Finite thickness: thin limit, grid convergence, actual film
thin = field_resistance(rho_c, r_sheet, d, 0.004, 0.040, 0.0005)
thick_coarse = field_resistance(rho_c, r_sheet, d, thickness, 0.120, 0.001)
thick = field_resistance(rho_c, r_sheet, d, thickness, 0.120, 0.0005)
assert abs(thin / R - 1) < 3e-3
assert abs(thick / thick_coarse - 1) < 2e-3
assert thick > thin

# Metal resistance: increase cannot exceed r_metal * d
with_metal = network(rho_c, r_sheet, d, r_metal)[0]
assert 0 < with_metal - net_30 < r_metal * d

# Sheet resistance doubled under the metal
doubled = coth_resistance(rho_c, 2 * r_sheet, d)
L_T_doubled = np.sqrt(rho_c / (2 * r_sheet))
assert abs(network(rho_c, 2 * r_sheet, d)[0] / doubled - 1) < 1e-5

# Interface nonlinearity on the tunnelling scale E00, barrier held fixed;
# a depletion barrier that changes with voltage can reverse both signs
E00 = const.hbar / 2 * np.sqrt(
    doping * 1e6 / (mass_ratio * const.m_e * permittivity * const.epsilon_0))
weak = nonlinear_resistance(rho_c, r_sheet, d, 1e-6, E00, 1)
assert abs(weak / R - 1) < 3e-4
forward = nonlinear_resistance(rho_c, r_sheet, d, line_current, E00, 1)
reverse = nonlinear_resistance(rho_c, r_sheet, d, line_current, E00, -1)
assert forward < R < reverse


# Temperature: thermal average of a transmission growing as exp(E/E00)
def thermal_gain(temperature):
    a = const.k * temperature / const.e / E00
    value = quad(lambda u: np.exp(a * u) / (4 * np.cosh(u / 2)**2),
                 -60, 60, points=[0], limit=200)[0]
    assert abs(value / (np.pi * a / np.sin(np.pi * a)) - 1) < 1e-7
    return value


rho_hot = rho_c * thermal_gain(t_room) / thermal_gain(t_hot)
sheet_hot = r_sheet * (1 + sheet_slope * (t_hot - t_room))
hot = coth_resistance(rho_hot, sheet_hot, d)
L_T_hot = np.sqrt(rho_hot / sheet_hot)

bulk_cm = r_sheet * thickness * 1e-4
mobility = 1 / (const.e * doping * bulk_cm)


def change(value):
    return 100 * (value / R - 1)


print(f"contact resistivity: {rho_cm2:.1e} ohm cm2 = {rho_c:.3f} ohm um2")
print(f"sheet resistance: {r_sheet:.1f} ohm per square")
print(f"transfer length: {L_T*1e3:.2f} nm = {L_T*1e-4:.2e} cm")
print(f"1/e length of current in network: {decay_length*1e3:.2f} nm")
print(f"current in metal after one L_T, long contact: {100*entered:.1f} %")
print(f"long-contact floor of R_c W: {floor:.3f} ohm um")
print(f"length for 1% above floor: {one_percent*1e3:.1f} nm")
print("length (nm), R_c W formula (ohm um), network (ohm um), ratio to floor")
for length, formula, net in rows:
    print(f"  {length*1e3:5.0f}  {formula:9.4f}  {net:9.4f}  {formula/floor:7.4f}")
print(f"example contact length: {d*1e3:.1f} nm, d/L_T = {y:.3f}")
print(f"coth(d/L_T): {1/np.tanh(y):.4f}")
print(f"example R_c W: {R:.3f} ohm um")
print(f"area term rho_c/d: {rho_c/d:.3f} ohm um")
print(f"sheet term R_sh d/3: {r_sheet*d/3:.3f} ohm um")
print(f"short-contact sum: {short:.3f} ohm um")
print(f"current per width: {line_current*1e3:.2f} mA/um")
print(f"front voltage V(0): {line_current*R*1e3:.2f} mV")
print(f"mean interface current density: {line_current/d*1e2:.3f} MA/cm2")
print(f"front-edge over mean current density: {crowding:.4f}")
print(f"film thickness: {thickness*1e3:.1f} nm")
print(f"film resistivity: {bulk_cm:.2e} ohm cm")
print(f"active doping: {doping:.1e} cm-3, mobility: {mobility:.1f} cm2/Vs")
print(f"2D result, 4 nm film: {thin:.3f} ohm um ({change(thin):+.2f} %)")
print(f"2D result, actual film: {thick:.3f} ohm um ({change(thick):+.2f} %)")
print(f"metal sheet resistance: {r_metal:.1f} ohm per square")
print(f"R_c W with metal: {with_metal:.3f} ohm um ({change(with_metal):+.2f} %)")
print(f"R_c W, doubled R_sh: {doubled:.3f} ohm um ({change(doubled):+.2f} %)")
print(f"transfer length, doubled R_sh: {L_T_doubled*1e3:.1f} nm")
print(f"mass ratio: {mass_ratio:.2f}, relative permittivity: {permittivity:.1f}")
print(f"tunnelling scale E00: {E00:.3f} eV")
print(f"thermal energy at {t_room:.0f} K: {const.k*t_room/const.e:.4f} eV")
print(f"nonlinear, forward: {forward:.2f} ohm um ({change(forward):+.1f} %)")
print(f"nonlinear, reverse: {reverse:.2f} ohm um ({change(reverse):+.1f} %)")
print(f"relative rise of R_sh: {sheet_slope:.1e} per K")
print(f"R_sh at {t_hot:.0f} K: {sheet_hot:.1f} ohm per square")
print(f"rho_c at {t_hot:.0f} K: {rho_hot*1e-8:.3e} ohm cm2")
print(f"R_c W at {t_hot:.0f} K: {hot:.3f} ohm um ({change(hot):+.2f} %)")
print(f"transfer length at {t_hot:.0f} K: {L_T_hot*1e3:.1f} nm")
print("all assertions hold")
```

Printed output:

```
contact resistivity: 1.0e-08 ohm cm2 = 1.000 ohm um2
sheet resistance: 100.0 ohm per square
transfer length: 100.00 nm = 1.00e-05 cm
1/e length of current in network: 100.00 nm
current in metal after one L_T, long contact: 63.2 %
long-contact floor of R_c W: 10.000 ohm um
length for 1% above floor: 265.2 nm
length (nm), R_c W formula (ohm um), network (ohm um), ratio to floor
     10   100.3331   100.3331  10.0333
     30    34.3274    34.3274   3.4327
    100    13.1304    13.1304   1.3130
    200    10.3731    10.3731   1.0373
    300    10.0497    10.0497   1.0050
    500    10.0009    10.0009   1.0001
example contact length: 30.0 nm, d/L_T = 0.300
coth(d/L_T): 3.4327
example R_c W: 34.327 ohm um
area term rho_c/d: 33.333 ohm um
sheet term R_sh d/3: 1.000 ohm um
short-contact sum: 34.333 ohm um
current per width: 1.00 mA/um
front voltage V(0): 34.33 mV
mean interface current density: 3.333 MA/cm2
front-edge over mean current density: 1.0298
film thickness: 40.0 nm
film resistivity: 4.00e-04 ohm cm
active doping: 2.0e+20 cm-3, mobility: 78.0 cm2/Vs
2D result, 4 nm film: 34.345 ohm um (+0.05 %)
2D result, actual film: 35.827 ohm um (+4.37 %)
metal sheet resistance: 10.0 ohm per square
R_c W with metal: 34.428 ohm um (+0.29 %)
R_c W, doubled R_sh: 35.310 ohm um (+2.86 %)
transfer length, doubled R_sh: 70.7 nm
mass ratio: 0.19, relative permittivity: 11.7
tunnelling scale E00: 0.176 eV
thermal energy at 300 K: 0.0259 eV
nonlinear, forward: 31.52 ohm um (-8.2 %)
nonlinear, reverse: 37.95 ohm um (+10.5 %)
relative rise of R_sh: 1.0e-03 per K
R_sh at 358 K: 105.8 ohm per square
rho_c at 358 K: 9.848e-09 ohm cm2
R_c W at 358 K: 33.879 ohm um (-1.31 %)
transfer length at 358 K: 96.5 nm
all assertions hold
```
